# Where dielectric saturation halves water's permittivity near a monovalent ion: test program

```python
"""
Result under test: around a monovalent ion in water, Booth's permittivity
    eps(E) = n2 + 7 N mu (n2+2) L(beta E) / (3 sqrt(73) eps0 E),
    L(x) = coth(x) - 1/x,   beta = sqrt(73) mu (n2+2) / (6 k T),
falls to half its zero-field value eps_s at
    r_half = sqrt(e beta / (2 pi eps0 eps_s x_h)),
    3 L(x_h)/x_h = (eps_s/2 - n2)/(eps_s - n2).
E: macroscopic field; n2: squared refractive index; N: number density;
mu: permanent dipole moment of a molecule; T: temperature;
eps = D/(eps0 E), with D the displacement. SI units inside the program.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

e, eps0, kB, NA = const.e, const.epsilon_0, const.k, const.N_A
angstrom = const.angstrom
debye = 1e-21 / const.c
MV_per_cm = 1e8

# Rough typical inputs for liquid water
T = 298.0
eps_s = 78.0
n_index = 1.33
mass_density = 1000.0
molar_mass = 0.018015
compressibility = 4.5e-10
n2 = n_index**2
N = mass_density / molar_mass * NA


def langevin(x):
    return 1 / np.tanh(x) - 1 / x


def shape(x):
    """3 L(x)/x, with its series near zero."""
    return 1 - x * x / 15 if x < 0.01 else 3 * langevin(x) / x


mu = np.sqrt((eps_s - n2) * 54 * eps0 * kB * T / (7 * N * (n2 + 2)**2))
beta = np.sqrt(73) * mu * (n2 + 2) / (6 * kB * T)


def booth(E, density=N, index2=n2, dipole=mu, temp=T, cavity=0.5):
    """Booth permittivity; cavity is eps/(2 eps+n2), 1/2 in Booth's limit."""
    x = np.sqrt(73) / 3 * dipole * (index2 + 2) * cavity * E / (kB * temp)
    strength = (7 * density * dipole**2 * (index2 + 2)**2 * cavity
                / (27 * eps0 * kB * temp))
    return index2 + strength * shape(x)


def field_at_value(permittivity, target):
    return brentq(lambda E: permittivity(E) - target, 1e7, 3e9, rtol=1e-12)


def ion_radius(displacement):
    return np.sqrt(e / (4 * np.pi * displacement))


def radius_at_value(permittivity, target):
    E = field_at_value(permittivity, target)
    return ion_radius(eps0 * target * E)


# Cavity factor from the boundary conditions of a dielectric sphere
for outside in (5.0, eps_s, 1e7):
    # unknowns: inner field and induced dipole term, for unit applied field
    system = np.array([[1.0, 1.0], [n2, -2 * outside]])
    inner_field = np.linalg.solve(system, [1.0, outside])[0]
    assert abs(inner_field - 3 * outside / (2 * outside + n2)) < 1e-9
assert abs(inner_field * (n2 + 2) / 3 - (n2 + 2) / 2) < 1e-5

# Electronic amplification by iterating the Lorentz local field
polarizability = 3 * (n2 - 1) / (n2 + 2)
total_polarization = 0.0
for _ in range(200):
    total_polarization = 1 + polarizability * total_polarization / 3
assert abs(total_polarization - (n2 + 2) / 3) < 1e-12


# Explicit five-molecule tetrahedral cluster, dipoles in units of mu
def cluster_moments(points):
    a, b = 1 / np.sqrt(3), np.sqrt(2 / 3)
    bonds = np.array([[b, 0, a], [-b, 0, a], [0, b, -a], [0, -b, -a]])
    angles = 2 * np.pi * np.arange(points) / points
    total = np.array([[0.0, 0.0, 1.0]])
    for bond, sign in zip(bonds, (1, 1, -1, -1)):
        p = np.cross(bond, [0, 0, 1.0])
        p /= np.linalg.norm(p)
        q = np.cross(bond, p)
        neighbour = (sign * a * bond + b * (np.cos(angles)[:, None] * p
                                            + np.sin(angles)[:, None] * q))
        total = (total[:, None, :] + neighbour[None, :, :]).reshape(-1, 3)
    return total


moments = cluster_moments(8)
mean_square = np.mean(np.sum(moments**2, axis=1))
central_projection = np.mean(moments[:, 2])
assert abs(mean_square - 73 / 9) < 1e-10
assert abs(central_projection - 7 / 3) < 1e-10

# Directions of the field in the frame of the cluster
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(16)
azimuth = 2 * np.pi * np.arange(24) / 24
cos_grid = np.repeat(cos_nodes, 24)
sin_grid = np.sqrt(1 - cos_grid**2)
az_grid = np.tile(azimuth, 16)
directions = np.array([sin_grid * np.cos(az_grid),
                       sin_grid * np.sin(az_grid), cos_grid])
direction_weights = np.repeat(cos_weights, 24)


def central_alignment(E, conformations):
    """Boltzmann mean component of the central dipole along the field."""
    y = mu * (n2 + 2) * E / (2 * kB * T)
    weight = direction_weights * np.mean(
        np.exp(y * (conformations @ directions)), axis=0)
    return np.sum(weight * cos_grid) / np.sum(weight)


def cluster_epsilon(E, conformations=moments):
    return n2 + (N * (n2 + 2) * mu * central_alignment(E, conformations)
                 / (3 * eps0 * E))


# The full average fixes the low-field prefactor independently of Booth's form
low_field_eps = cluster_epsilon(1e6)
assert abs(low_field_eps / eps_s - 1) < 1e-4

# Halving distance from the closed formula
x_half = brentq(lambda x: shape(x) - (eps_s / 2 - n2) / (eps_s - n2), 0.1, 50)
E_half = x_half / beta
r_half = np.sqrt(e * beta / (2 * np.pi * eps0 * eps_s * x_half))

# Booth's permittivity from a direct Boltzmann average of the rms moment
top = quad(lambda c: c * np.exp(x_half * (c - 1)), -1, 1)[0]
bottom = quad(lambda c: np.exp(x_half * (c - 1)), -1, 1)[0]
booth_alignment = central_projection / np.sqrt(mean_square) * top / bottom
direct_eps = n2 + N * (n2 + 2) * mu * booth_alignment / (3 * eps0 * E_half)
assert abs(direct_eps - eps_s / 2) < 1e-7


# Independent road: solve Gauss's law at each radius, then search in radius
def local_field(r):
    D = e / (4 * np.pi * r * r)
    return brentq(lambda E: eps0 * booth(E) * E - D, 0, D / (eps0 * n2),
                  rtol=1e-12)


r_numeric = brentq(lambda r: booth(local_field(r)) - eps_s / 2,
                   angstrom, 10 * angstrom, xtol=1e-20)
assert abs(r_numeric / r_half - 1) < 1e-7
assert 2.5 < r_half / angstrom < 3.5

field_grid = np.linspace(1e6, 5e9, 1000)
eps_grid = np.array([booth(E) for E in field_grid])
assert np.all(np.diff(eps_grid) < 0)
assert np.all(np.diff(eps_grid * field_grid) > 0)


# Differential permittivity from the slope of D(E)
def differential_eps(E):
    h = 1e-4 * E
    return (booth(E + h) * (E + h) - booth(E - h) * (E - h)) / (2 * h)


E_diff = field_at_value(differential_eps, eps_s / 2)
x_diff = beta * E_diff
slope_formula = n2 + 3 * (eps_s - n2) * (1 / x_diff**2
                                         - 1 / np.sinh(x_diff)**2)
assert abs(slope_formula - eps_s / 2) < 1e-4
r_diff = ion_radius(eps0 * booth(E_diff) * E_diff)
assert r_diff > r_half

# Mistaken use of the unsaturated Coulomb field
r_unsaturated = brentq(
    lambda r: booth(e / (4 * np.pi * eps0 * eps_s * r * r)) - eps_s / 2,
    angstrom, 10 * angstrom, xtol=1e-20)
assert abs(r_half / r_unsaturated - np.sqrt(2)) < 1e-6

# Full cluster average in place of the rms moment, with mesh refinement
r_cluster = radius_at_value(cluster_epsilon, eps_s / 2)
coarse = cluster_moments(6)
r_coarse = radius_at_value(lambda E: cluster_epsilon(E, coarse), eps_s / 2)
mesh_shift = r_cluster - r_coarse
assert abs(mesh_shift) < 0.01 * angstrom
full_alignment = central_alignment(E_half, moments)

# Finite cavity factor of a linear medium, with the dipole refitted to the same
# eps_s; the effect of saturation on the cavity factor is left out
cavity_zero = eps_s / (2 * eps_s + n2)
cavity_half = (eps_s / 2) / (eps_s + n2)
mu_cavity = mu * np.sqrt(0.5 / cavity_zero)
assert abs(booth(0, dipole=mu_cavity, cavity=cavity_zero) - eps_s) < 1e-9
r_cavity = radius_at_value(
    lambda E: booth(E, dipole=mu_cavity, cavity=cavity_half), eps_s / 2)


# Electrostriction: refractive index follows density by Clausius-Mossotti.
# The model's weak-field N d(eps)/dN is 116, against about 80 from the measured
# pressure dependence of water's permittivity, so the pressure is a model value.
def compressed_booth(E, scale):
    ratio = scale * (n2 - 1) / (n2 + 2)
    return booth(E, density=N * scale, index2=(1 + 2 * ratio) / (1 - ratio))


def pressure_integrand(E):
    h = 1e-4
    slope = (compressed_booth(E, 1 + h) - compressed_booth(E, 1 - h)) / (2 * h)
    return eps0 * slope * E


pressure = quad(pressure_integrand, 0, E_half)[0]
density_rise = compressibility * pressure
r_compressed = radius_at_value(
    lambda E: compressed_booth(E, 1 + density_rise), eps_s / 2)

# Displacement lost to screening by a 0.1 mol/L monovalent electrolyte, from
# linear Debye-Hueckel theory for point ions. This is only a rough guide: at
# r_half a counterion's energy is 2 to 3 kT, too large to linearize. In the
# saturated medium the local field falls by a larger fraction, about 10 percent.
salt = 100.0
debye_length = np.sqrt(eps0 * eps_s * kB * T / (2 * salt * NA * e * e))
kr = r_half / debye_length
field_loss = 1 - (1 + kr) * np.exp(-kr)

# Warm water, with molecular dipole and density held fixed
warm = 350.0
eps_warm = booth(0, temp=warm)
r_warm = radius_at_value(lambda E: booth(E, temp=warm), eps_warm / 2)

# Sensitivity to beta at fixed eps_s
r_beta = radius_at_value(
    lambda E: n2 + (eps_s - n2) * shape(1.5 * beta * E), eps_s / 2)
assert abs(r_beta / r_half - np.sqrt(1.5)) < 1e-7

# Potential outside r_half by two different integrals
potential = quad(lambda s: local_field(r_half / s) * r_half / s**2, 0, 1)[0]
# E = E_half t^2 removes the inverse-square-root endpoint behaviour
radius_integral = quad(
    lambda t: ion_radius(eps0 * booth(E_half * t * t) * E_half * t * t)
    * 2 * E_half * t, 0, 1)[0]
assert abs((radius_integral - r_half * E_half) / potential - 1) < 1e-6

# Molecular size against the halving distance
spacing = N**(-1 / 3)
near, far = r_half - spacing / 2, r_half + spacing / 2
eps_near, eps_far = booth(local_field(near)), booth(local_field(far))
waters_inside = N * 4 * np.pi * r_half**3 / 3


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Temperature", T, "K", 0)
show("Zero-field permittivity (rough input)", eps_s, "", 0)
show("Refractive index (rough input)", n_index, "", 2)
show("Squared refractive index", n2)
show("Mass density (rough input)", mass_density, "kg/m3", 0)
show("Number density", N * angstrom**3, "per A^3", 5)
show("Cluster mean square moment", mean_square, "mu^2", 4)
show("Central dipole times cluster moment", central_projection, "mu^2", 4)
show("Dipole fitted to permittivity", mu / debye, "D")
show("beta", beta * MV_per_cm, "cm/MV", 4)
show("Low-field permittivity, full cluster", low_field_eps, "", 3)
show("Half permittivity", eps_s / 2, "", 1)
show("Required value of 3L(x)/x", shape(x_half), "", 4)
show("x at half permittivity", x_half)
show("Field at half permittivity", E_half / MV_per_cm, "MV/cm")
show("r_half, closed formula", r_half / angstrom, "A")
show("r_half, numerical Gauss law", r_numeric / angstrom, "A")
show("r from unsaturated field (mistake)", r_unsaturated / angstrom, "A")
show("Field, differential halving", E_diff / MV_per_cm, "MV/cm")
show("r, differential halving", r_diff / angstrom, "A")
for distance in (2, 3, 4, 5, 7, 10):
    local = local_field(distance * angstrom)
    print(f"At {distance} A: field {local / MV_per_cm:.3f} MV/cm, "
          f"permittivity {booth(local):.1f}")
show("Central alignment at E_half, Booth", booth_alignment)
show("Central alignment at E_half, full cluster", full_alignment)
show("r_half, full cluster average", r_cluster / angstrom, "A")
print(f"Mesh shift, 6 to 8 angles per bond: {mesh_shift / angstrom:.1e} A")
show("r_half, finite cavity factor (linear medium)", r_cavity / angstrom, "A")
show("Compressibility (rough input)", compressibility * 1e9, "per GPa", 2)
show("Electrostrictive pressure at r_half", pressure / 1e6, "MPa", 0)
show("Density rise at r_half", 100 * density_rise, "percent", 1)
show("r_half with that density", r_compressed / angstrom, "A")
show("Salt concentration", salt / 1000, "mol/L", 1)
show("Debye length", debye_length / angstrom, "A", 2)
show("Displacement loss by salt at r_half (linear theory)", 100 * field_loss, "percent", 1)
show("Warm temperature", warm, "K", 0)
show("Model permittivity when warm", eps_warm, "", 1)
show("Model r_half when warm (dipole, density fixed)", r_warm / angstrom, "A")
show("r_half if beta is 1.5 times larger", r_beta / angstrom, "A")
show("Potential drop from r_half outward", potential, "V", 4)
show("Mean molecular spacing", spacing / angstrom, "A", 2)
show("Water molecules in r_half sphere by volume", waters_inside, "", 2)
show("Near side of molecule centred at r_half", near / angstrom, "A", 2)
show("Far side of molecule centred at r_half", far / angstrom, "A", 2)
show("Permittivity at near side", eps_near, "", 1)
show("Permittivity at far side", eps_far, "", 1)
print("success")
```

Output:

```
Temperature: 298 K
Zero-field permittivity (rough input): 78
Refractive index (rough input): 1.33
Squared refractive index: 1.769
Mass density (rough input): 1000 kg/m3
Number density: 0.03343 per A^3
Cluster mean square moment: 8.1111 mu^2
Central dipole times cluster moment: 2.3333 mu^2
Dipole fitted to permittivity: 2.014 D
beta: 0.8762 cm/MV
Low-field permittivity, full cluster: 78.000
Half permittivity: 39.0
Required value of 3L(x)/x: 0.4884
x at half permittivity: 4.886
Field at half permittivity: 5.577 MV/cm
r_half, closed formula: 2.573 A
r_half, numerical Gauss law: 2.573 A
r from unsaturated field (mistake): 1.819 A
Field, differential halving: 2.424 MV/cm
r, differential halving: 3.098 A
At 2 A: field 58.818 MV/cm, permittivity 6.1
At 3 A: field 2.697 MV/cm, permittivity 59.3
At 4 A: field 1.239 MV/cm, permittivity 72.6
At 5 A: field 0.759 MV/cm, permittivity 75.8
At 7 A: field 0.379 MV/cm, permittivity 77.4
At 10 A: field 0.185 MV/cm, permittivity 77.9
Central alignment at E_half, Booth: 0.652
Central alignment at E_half, full cluster: 0.752
r_half, full cluster average: 2.326 A
Mesh shift, 6 to 8 angles per bond: -2.0e-05 A
r_half, finite cavity factor (linear medium): 2.571 A
Compressibility (rough input): 0.45 per GPa
Electrostrictive pressure at r_half: 96 MPa
Density rise at r_half: 4.3 percent
r_half with that density: 2.477 A
Salt concentration: 0.1 mol/L
Debye length: 9.59 A
Displacement loss by salt at r_half (linear theory): 3.0 percent
Warm temperature: 350 K
Model permittivity when warm: 66.7
Model r_half when warm (dipole, density fixed): 2.561 A
r_half if beta is 1.5 times larger: 3.151 A
Potential drop from r_half outward: 0.0808 V
Mean molecular spacing: 3.10 A
Water molecules in r_half sphere by volume: 2.39
Near side of molecule centred at r_half: 1.02 A
Far side of molecule centred at r_half: 4.13 A
Permittivity at near side: 2.2
Permittivity at far side: 73.3
success
```
